\section*{Layzer's screening form and the second-order energy of few-electron ions}

\section*{The problem}

An ion with nuclear charge $Z$ and $N=2$ or $N=3$ electrons is in the configuration $1s^2$ or $1s^22s$. The nucleus is a fixed point and relativity is neglected. The algebra uses atomic units, in which
\begin{equation}
H=\sum_i\left(-\tfrac12\nabla_i^2-\frac{Z}{r_i}\right)+\sum_{i<j}\frac1{r_{ij}} .
\end{equation}
The question is how well the energy is described by independent electrons that all see the same reduced charge $Z-\sigma$,
\begin{equation}
E_{\rm scr}(Z)=-(Z-\sigma)^2\sum\frac1{2n^2},
\label{scr}
\end{equation}
where the sum runs over the electrons. Numerical energies are given in eV, with $1$ hartree $=27.2114$ eV.

\section*{(a) The screening number}

\textbf{Question.} Expand the energy in powers of $1/Z$. Choose $\sigma$ so that (\ref{scr}) reproduces as many leading terms as it can, and find the first term that is left to chance.

\textbf{Solution.} Put $\mathbf r_i=\mathbf x_i/Z$. Then $\nabla_r^2=Z^2\nabla_x^2$, $Z/r=Z^2/x$ and $1/r_{ij}=Z/x_{ij}$, so that
\begin{equation}
\frac{H}{Z^2}=H_0+\lambda V,\qquad \lambda=\frac1Z,\qquad V=\sum_{i<j}\frac1{x_{ij}},
\end{equation}
where $H_0$ is a sum of hydrogen Hamiltonians of unit charge. Perturbation theory in $\lambda$ gives
\begin{equation}
E(Z)=Z^2E_0+ZE_1+E_2+O(1/Z),\qquad E_0=-\sum\frac1{2n^2},\qquad E_1=\langle\Phi_0|V|\Phi_0\rangle .
\end{equation}
Here $\Phi_0$ is the determinant of hydrogenic orbitals. The formula for $E_1$ requires that $V$ does not mix $\Phi_0$ with other states of the same $E_0$. For $1s^22s$ such states exist, namely $1s^22p$, but they have different parity and $V$ does not couple them. In the four-electron ion $1s^22s^2$ and $1s^22p^2$ do mix, and $E_1$ must there be an eigenvalue of $V$ in the degenerate space.

Since $\sum 1/(2n^2)=|E_0|$, the screening form expands as
\begin{equation}
E_{\rm scr}=-|E_0|Z^2+2|E_0|\sigma Z-|E_0|\sigma^2 .
\end{equation}
The first term is correct for any $\sigma$. The second is correct if
\begin{equation}
\sigma=\frac{E_1}{2|E_0|}.
\label{sigma}
\end{equation}
No freedom remains, and the constant term is
\begin{equation}
E_2^{\rm scr}=-|E_0|\sigma^2=-\frac{E_1^2}{4|E_0|}.
\label{cap}
\end{equation}
Nothing so far says how this is related to the true $E_2$.

\section*{(b) Values for two and three electrons}

\textbf{Question.} Evaluate $\sigma$ for both ions.

\textbf{Solution.} Let $J_{11}$ and $J_{12}$ be the Coulomb integrals $1s1s$ and $1s2s$, and $K_{12}$ the exchange integral. Exchange acts between equal spins, and $1s^22s$ has one such pair. Hence
\begin{equation}
E_1(1s^2)=J_{11},\qquad E_1(1s^22s)=J_{11}+2J_{12}-K_{12}.
\end{equation}
The radial functions, with $r$ now the scaled radius, are
\begin{equation}
u_1=2re^{-r},\qquad u_2=\tfrac1{\sqrt2}\left(r-\tfrac12r^2\right)e^{-r/2}.
\end{equation}
For $s$ orbitals the angular average of $1/r_{12}$ is $1/r_>$. The potential of one $1s$ electron is therefore
\begin{align}
\phi(r)&=\frac1r\int_0^r u_1^2\,dr'+\int_r^\infty\frac{u_1^2}{r'}\,dr'\nonumber\\
&=\frac{1-e^{-2r}(1+2r+2r^2)}{r}+e^{-2r}(1+2r)
=\frac1r-e^{-2r}\left(1+\frac1r\right).
\end{align}
With $\int_0^\infty r^me^{-ar}dr=m!/a^{m+1}$,
\begin{align}
J_{11}&=\int_0^\infty u_1^2\phi\,dr=1-4\left(\tfrac1{16}+\tfrac1{32}\right)=\tfrac58,\\
J_{12}&=\int_0^\infty u_2^2\phi\,dr=\tfrac14-\tfrac12\int_0^\infty\left(r-\tfrac34r^3+\tfrac14r^4\right)e^{-3r}dr
=\tfrac14-\tfrac{13}{324}=\tfrac{17}{81}.
\end{align}
For exchange, the product $u_1u_2=\sqrt2\,(r^2-\frac12r^3)e^{-3r/2}$ is the derivative of $\frac{\sqrt2}{3}r^3e^{-3r/2}$. The regions $r_1<r_2$ and $r_1>r_2$ contribute equally, so
\begin{equation}
K_{12}=2\int_0^\infty\frac{u_1u_2}{r}\,\frac{\sqrt2}{3}r^3e^{-3r/2}dr
=\frac43\int_0^\infty\left(r^4-\tfrac12r^5\right)e^{-3r}dr=\frac{16}{729}.
\end{equation}
The results are
\begin{align}
1s^2:&\quad |E_0|=1,\quad E_1=\tfrac58,\quad \sigma=\tfrac5{16}=0.3125,\\
1s^22s:&\quad |E_0|=\tfrac98,\quad E_1=\tfrac{5965}{5832},\quad \sigma=\tfrac{5965}{13122}=0.4546 .
\end{align}

\section*{(c) A wave function behind the formula}

\textbf{Question.} Dilate $\Phi_0$ uniformly and minimize the energy. What does the result say about $E_{\rm scr}$ and about the sign of its error?

\textbf{Solution.} Take $\Phi_k(\mathbf x)=k^{3N/2}\Phi_0(k\mathbf x)$, which stays normalized. Kinetic energy scales as $k^2$ and every Coulomb energy as $k$. If $T_0$ and $U_0$ are the kinetic and nuclear-attraction energies in $\Phi_0$, then $k^2T_0+kU_0$ is stationary at $k=1$, because $\Phi_0$ is an eigenfunction of $H_0$. Thus $2T_0+U_0=0$. Together with $T_0+U_0=E_0$ this gives $T_0=|E_0|$ and $U_0=-2|E_0|$. Hence
\begin{equation}
\frac{E(k)}{Z^2}=|E_0|(k^2-2k)+\lambda kE_1=|E_0|\left[k^2-2k(1-\lambda\sigma)\right].
\end{equation}
For $Z>\sigma$ the minimum is at $k=1-\lambda\sigma$, with value $-|E_0|(1-\lambda\sigma)^2$. Multiplication by $Z^2$ gives $E_{\rm scr}$. In the original coordinates the orbitals are hydrogenic with charge $kZ=Z-\sigma$.

The screening energy is thus the expectation value of the full $H$, repulsion included, in a normalized function. By the variational principle it is an upper bound to the lowest energy of that symmetry. As $E_{\rm scr}$ and $E$ share their first two terms, the limit of large $Z$ gives $E_2\le E_2^{\rm scr}$.

A bound need not be close at small $Z$. For two electrons at $Z=1$ it gives $-(0.6875)^2=-0.473$ hartree, which lies above the $-0.5$ hartree of a hydrogen atom with the second electron far away. The form cannot then decide whether the second electron is bound.

\section*{(d) The part of $E_2$ that is captured}

\textbf{Question.} Identify $E_2^{\rm scr}$ inside the exact second-order energy.

\textbf{Solution.} Write the eigenfunction as $\Phi_0+\lambda\chi_1+\lambda^2\chi_2+\dots$, with real functions. The first two orders of the Schr\"odinger equation are
\begin{align}
(H_0-E_0)\chi_1&=-(V-E_1)\Phi_0,\label{first}\\
(H_0-E_0)\chi_2+(V-E_1)\chi_1&=E_2\Phi_0 .
\end{align}
Projection of the second on $\Phi_0$ gives $E_2=\langle\chi_1|V-E_1|\Phi_0\rangle$. Now define the Hylleraas functional
\begin{equation}
\mathcal J[\chi]=\langle\chi|H_0-E_0|\chi\rangle+2\langle\chi|V-E_1|\Phi_0\rangle .
\end{equation}
Insert $\chi=\chi_1+\eta$. By (\ref{first}) the terms linear in $\eta$ cancel, and $\langle\chi_1|H_0-E_0|\chi_1\rangle=-E_2$, so
\begin{equation}
\mathcal J[\chi_1+\eta]=E_2+\langle\eta|H_0-E_0|\eta\rangle .
\label{pyth}
\end{equation}
The last term is not negative, because $E_0$ is the lowest level of $H_0$ for this symmetry.

A small dilation changes $\Phi_0$ along
\begin{equation}
\Phi'\equiv\left.\frac{d\Phi_k}{dk}\right|_{k=1}=D\Phi_0,\qquad D=\sum_i\left(\mathbf x_i\cdot\nabla_i+\tfrac32\right).
\end{equation}
Two matrix elements are needed, and part (c) supplies both. Differentiating $\langle\Phi_k|V|\Phi_k\rangle=kE_1$ once gives $\langle\Phi'|V|\Phi_0\rangle=E_1/2$. Differentiating $\langle\Phi_k|H_0|\Phi_k\rangle=|E_0|(k^2-2k)$ twice gives
\begin{equation}
2|E_0|=2\langle\Phi'|H_0|\Phi'\rangle+2E_0\langle\Phi''|\Phi_0\rangle=2\langle\Phi'|H_0-E_0|\Phi'\rangle .
\end{equation}
The last step uses the fixed norm, whose second derivative gives $\langle\Phi''|\Phi_0\rangle=-\langle\Phi'|\Phi'\rangle$. Its first derivative gives $\langle\Phi'|\Phi_0\rangle=0$, so the $E_1$ in $V-E_1$ drops out. For $\chi=c\,D\Phi_0$,
\begin{equation}
\mathcal J=|E_0|c^2+E_1c,\qquad c=-\frac{E_1}{2|E_0|}=-\sigma,\qquad
\mathcal J_{\min}=-\frac{E_1^2}{4|E_0|}.
\end{equation}
This is (\ref{cap}). The screening form captures the second-order energy of one common dilation of all orbitals. By (\ref{pyth}) the missing part is $-\langle\eta|H_0-E_0|\eta\rangle$, where $\eta=-\sigma D\Phi_0-\chi_1$ is the error of the dilation as a first-order function.

\section*{(e) Relaxation and correlation}

\textbf{Question.} Divide the missing part into orbital relaxation and correlation, and give the sizes.

\textbf{Solution.} Expand $\chi_1$ in determinants of hydrogenic spin orbitals. Let $i,j$ be occupied and $a,b$ empty, the empty orbitals including the continuum. Since $V$ acts on two electrons at a time, it connects $\Phi_0$ to single and double excitations. $H_0$ is diagonal in these determinants, so $\mathcal J$ is a sum of independent terms of the form $\Delta c^2+2vc$, each with minimum $-v^2/\Delta$:
\begin{align}
E_2&=E_2^{\rm s}+E_2^{\rm d},\qquad
E_2^{\rm s}=-\sum_{i,a}\frac{F_{ai}^2}{\varepsilon_a-\varepsilon_i},\label{singles}\\
E_2^{\rm d}&=-\sum_{i<j,\,a<b}\frac{|\langle ab|ij\rangle-\langle ab|ji\rangle|^2}{\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j}.
\end{align}
Here $\langle ab|ij\rangle$ is the matrix element of $1/x_{12}$, and $F_{ai}=\sum_j(\langle aj|ij\rangle-\langle aj|ji\rangle)$ is the mean field of the occupied orbitals. This field is spherical and conserves spin, so in the singles sum $a$ runs only over empty $s$ orbitals with the spin of $i$; the orbitals degenerate with the occupied $2s$, such as $2p$, do not enter.

The singles sum is the second-order energy of unrestricted Hartree--Fock theory. A determinant near $\Phi_0$ can be written $e^{\lambda S}\Phi_0$, where $S$ creates single excitations. Its double excitations have amplitude $\lambda^2$. $H_0$ does not couple them to $\Phi_0$, and $\lambda V$ does so first at order $\lambda^3$. The $\lambda^2$ term of the energy is therefore $\mathcal J[S\Phi_0]$, whose minimum is $E_2^{\rm s}$. The doubles sum is the correlation energy at this order, measured from the unrestricted energy. If both $1s$ spin orbitals of $1s^22s$ are forced to share one radial function (restricted open-shell theory), about $0.007$ eV moves from relaxation to correlation, and the three-electron entries $-3.33$ and $-1.45$ below become $-3.32$ and $-1.46$.

$D$ is a one-electron operator, so $D\Phi_0$ contains single excitations alone, and the captured part lies wholly within $E_2^{\rm s}$. To evaluate the sums, the one-electron Hamiltonian was diagonalized in 24 Laguerre functions for each $l\le8$. Larger $l$ were added by an $(l+\frac12)^{-4}$ extrapolation worth about $0.002$ eV. In eV:
\begin{center}
\begin{tabular}{lrr}
 & $1s^2$ & $1s^22s$\\
common dilation (captured) & $-2.66$ & $-6.33$\\
other orbital relaxation & $-0.36$ & $-3.33$\\
correlation & $-1.27$ & $-1.45$\\
total $E_2$ & $-4.29$ & $-11.11$
\end{tabular}
\end{center}
The captured share of $E_2$ is $62\%$ for two electrons and $57\%$ for three. Its share of the mean-field part falls much more, from $88\%$ to $66\%$. For two electrons the main omission is correlation; for three it is relaxation.

\section*{(f) Why one $\sigma$ serves three electrons less well}

\textbf{Question.} Let the $1s$ and $2s$ shells dilate separately. How much is gained, and what controls the gain?

\textbf{Solution.} Let $D_s$ dilate the orbitals of shell $s$ alone, and take $\chi=\sum_sc_sD_s\Phi_0$. Any component of a dilated orbital along an occupied orbital of equal spin drops out of the determinant. What remains are excitations from different spin orbitals, which $H_0$ does not couple. With
\begin{equation}
A_s=\langle D_s\Phi_0|H_0-E_0|D_s\Phi_0\rangle,\qquad b_s=\langle D_s\Phi_0|V|\Phi_0\rangle,
\end{equation}
the functional is $\sum_s(A_sc_s^2+2b_sc_s)$. Its minimum is at $c_s=-\sigma_s$, where $\sigma_s=b_s/A_s$, and equals $-\sum_sA_s\sigma_s^2$. To first order each shell has its own charge $Z-\sigma_s$.

Because $D=\sum_sD_s$, part (d) gives $\sum_sA_s=|E_0|$ and $\sum_sb_s=E_1/2$. The common $\sigma$ is therefore the weighted mean $\sum_sA_s\sigma_s/|E_0|$, and the energy gained by separate scales is
\begin{equation}
-\sum_sA_s\sigma_s^2+|E_0|\sigma^2=-\frac{A_{1s}A_{2s}}{|E_0|}\,(\sigma_{2s}-\sigma_{1s})^2 .
\label{gain}
\end{equation}
It vanishes if both shells are equally screened.

Evaluated in the same Laguerre basis, $\sigma_{1s}=0.3093$ and $\sigma_{2s}=0.9845$. The inner-shell value is close to the $0.3125$ of the two-electron ion, but it is a weighted mean of $0.268$ for the $1s$ spin orbital parallel to $2s$ and $0.341$ for the antiparallel one. The best dilation of the $2s$ function corresponds to a charge nearly one unit below $Z$. This number is a parameter of the dilation family, not a unique screening of the $2s$ electron. Matching the first-order orbital energy to $-(Z-\sigma)^2/8$ gives $\sigma=4(2J_{12}-K_{12})=1.59$, and the mean radius of the canonical Hartree--Fock $2s$ orbital gives $1.24$. The weighted mean fixes the stiffnesses:
\begin{equation}
\frac{A_{2s}}{9/8}=\frac{0.4546-0.3093}{0.9845-0.3093}=0.215,\qquad A_{2s}=0.242,\qquad A_{1s}=0.883 .
\end{equation}
Equation (\ref{gain}) then gives $-0.190\times(0.6752)^2=-0.0866$ hartree, or $-2.36$ eV. This is most of the $-3.33$ eV of relaxation missed by the common scale. Two scales capture $-8.68$ eV, or $90\%$ of the mean-field part. Of the remaining $-0.97$ eV, separate scales for the two $1s$ spin orbitals give only $-0.03$ eV. The rest is change of orbital shape, $-0.60$ eV of it in the $2s$ orbital.

\section*{(g) Nuclear charge $Z=10$}

\textbf{Question.} Compare the screening energies with better ones at $Z=10$, and follow the two-electron error as $Z$ grows.

\textbf{Solution.} For two electrons,
\begin{equation}
E_{\rm scr}=-(10-0.3125)^2\times27.2114\ {\rm eV}=-2553.73\ {\rm eV}.
\end{equation}
A variational calculation gives $-2555.34$ eV. Its trial function is $e^{-Z(r_1+r_2)}$ times a polynomial of degree six in $r_1+r_2$, $r_2-r_1$ and $r_{12}$, even in $r_2-r_1$. It lies $1.61$ eV below $E_{\rm scr}$, which is $0.06\%$ of the total energy. The same difference is $1.59$ eV at $Z=5$, $1.62$ eV at $Z=20$ and $1.63$ eV at $Z=100$. It tends to $|E_2-E_2^{\rm scr}|=4.29-2.66=1.63$ eV. The relative error falls as $1/Z^2$, but the absolute error does not vanish.

For three electrons,
\begin{align}
E_{\rm scr}&=-\tfrac98(10-0.45458)^2\times27.2114\ {\rm eV}=-2789.29\ {\rm eV},\\
Z^2E_0+ZE_1+E_2&=-3061.28+278.32-11.11=-2794.07\ {\rm eV}.
\end{align}
The difference of $4.78$ eV is the part of $E_2$ missing from the screening form: $3.33$ eV of relaxation and $1.45$ eV of correlation. The second value is a truncated series, not a bound, and its omitted terms begin at order $1/Z$.
